# Why strontium titanate's static permittivity exceeds the electronic gap ceiling

**Q.** I measure a permittivity near 300 on a strontium titanate crystal at room temperature. Its gap is 3.2 eV, and I am told that a sum rule then caps the permittivity near 55. Where does such a cap come from?

**A.** From two properties of the absorption. I use Hartree units, $\hbar=e=m_e=1$, with $\varepsilon=1+4\pi P/E$, where $E$ is the macroscopic field and $P$ the polarization. For an insulator in equilibrium $\varepsilon_2(\omega)\ge 0$ at positive frequency, and causality gives the Kramers–Kronig relation

$$\varepsilon_1(\omega)-1=\frac{2}{\pi}\,\mathrm{P}\!\!\int_0^\infty\frac{\omega'\varepsilon_2(\omega')}{\omega'^2-\omega^2}\,d\omega' .$$

Define the strength density $s(\omega)=(2/\pi)\,\omega\,\varepsilon_2(\omega)$. At zero frequency the relation becomes

$$\varepsilon(0)-1=\int_0^\infty\frac{s(\omega)}{\omega^2}\,d\omega. \tag{1}$$

Far above all absorption, $\omega'^2$ in the denominator is negligible, so $\varepsilon-1\to-\omega^{-2}\int s\,d\omega'$.

That limit can also be found from mechanics. In a very fast field, binding forces have no time to act. A charge $q$ of mass $m$ obeys $-m\omega^2x=qE$, so $x=-qE/(m\omega^2)$. Summing $qx$ over a cell of volume $V$ gives $P=-(E/\omega^2V)\sum q^2/m$. Comparison of the two limits yields

$$\int_0^\infty s(\omega)\,d\omega=\frac{4\pi}{V}\sum_i\frac{q_i^2}{m_i}. \tag{2}$$

Now hold the nuclei fixed. With $N$ electrons per cell the right side is $\omega_p^2=4\pi N/V$. If nothing absorbs below $E_g$, then $1/\omega^2\le1/E_g^2$ wherever $s$ is nonzero, and

$$\varepsilon_{\rm el}\le1+\frac{\omega_p^2}{E_g^2}. \tag{3}$$

The cubic cell is about 0.39 nm on a side (the calculation takes 0.3905 nm as its input) and holds 24 valence electrons: 2 from Sr, 4 from Ti and 18 from three O. This gives $\omega_p=23.57$ eV, or $\omega_p^2=555.7\ \mathrm{eV}^2$, and the ceiling is $1+555.7/3.2^2=55.3$.

**Q.** Could the cap be wrong because it leaves out the core electrons?

**A.** The number 55 does assume that the valence electrons carry 24 electrons' worth of strength, which is bookkeeping and not a theorem. The strict version of (3) counts all 84 electrons and gives 190.9. Your 300 exceeds that too, so the cores do not explain it.

The electrons are in fact far below either ceiling. Their permittivity, measured at frequencies above the lattice vibrations and well below the gap, is roughly $\varepsilon_\infty=5.2$. If all the valence strength sat at one energy, that energy would be $\omega_p/\sqrt{\varepsilon_\infty-1}=23.57/\sqrt{4.2}=11.5$ eV. The gap marks where absorption begins, while most of the strength lies well above it.

**Q.** Then which assumption fails?

**A.** The assumption that nothing absorbs below the gap. The crystal absorbs strongly in the far infrared, where the field drives charged ions against each other. Equations (1) and (2) remain true; (3) was derived for fixed nuclei and does not describe your capacitor, whose ions have ample time to move.

To include them, let $u_\kappa$ be the displacement of ion $\kappa$ along the field and $M_\kappa$ its mass. Its Born charge $Z^*_\kappa$ is the dipole produced per unit displacement at zero macroscopic field, including the electrons' adjustment. For small displacements, with electrons that follow the ions without delay,

$$M_\kappa\ddot u_\kappa=-\sum_\lambda\Phi_{\kappa\lambda}u_\lambda+Z^*_\kappa E,\qquad
P=\frac{\varepsilon_\infty-1}{4\pi}E+\frac1V\sum_\kappa Z^*_\kappa u_\kappa .$$

Here $\Phi$ is the force-constant matrix at zero macroscopic field. Set $w_\kappa=\sqrt{M_\kappa}\,u_\kappa$ and $z_\kappa=Z^*_\kappa/\sqrt{M_\kappa}$, and divide the equation of motion by $\sqrt{M_\kappa}$. The matrix becomes $\Phi_{\kappa\lambda}/\sqrt{M_\kappa M_\lambda}$, which is symmetric, with orthonormal eigenvectors $\mathbf e_j$ and eigenvalues $\omega_j^2$. At frequency $\omega$ the component of $\mathbf w$ along $\mathbf e_j$ obeys

$$(\omega_j^2-\omega^2)\,(\mathbf e_j\!\cdot\!\mathbf w)=(\mathbf e_j\!\cdot\!\mathbf z)\,E .$$

The ionic polarization is $\mathbf z\cdot\mathbf w/V$, so

$$\varepsilon(\omega)=\varepsilon_\infty+\sum_j\frac{S_j}{\omega_j^2-\omega^2},\qquad S_j=\frac{4\pi}{V}(\mathbf e_j\!\cdot\!\mathbf z)^2. \tag{4}$$

Uniform translation has $\omega_j=0$, but its strength is proportional to $(\sum_\kappa Z^*_\kappa)^2=0$, so it drops out. Because the eigenvectors are complete,

$$S_{\rm ion}=\sum_jS_j=\frac{4\pi}{V}\sum_\kappa\frac{Z_\kappa^{*2}}{M_\kappa}. \tag{5}$$

At $\omega=0$, replacing every $\omega_j$ by the lowest polar frequency $\omega_{\rm min}$ can only raise the sum. With (3) for $\varepsilon_\infty$, the ceiling for mobile ions is

$$\varepsilon(0)\le1+\frac{\omega_p^2}{E_g^2}+\frac{S_{\rm ion}}{\omega_{\rm min}^2}. \tag{6}$$

**Q.** These ions are roughly 30,000 to 160,000 times heavier than electrons. How can so little strength matter so much?

**A.** Because (1) weights strength by $1/\omega^2$. The lattice strength follows from the transverse and longitudinal frequencies. The former are the poles of (4), the latter its zeros, so for three polar modes

$$\varepsilon(\omega)=\varepsilon_\infty\prod_{j=1}^{3}\frac{\omega_{{\rm L}j}^2-\omega^2}{\omega_{{\rm T}j}^2-\omega^2}. \tag{7}$$

At high frequency this tends to $\varepsilon_\infty[1-\sum_j(\omega_{{\rm L}j}^2-\omega_{{\rm T}j}^2)/\omega^2]$, while (4) tends to $\varepsilon_\infty-S_{\rm ion}/\omega^2$. Hence $S_{\rm ion}=\varepsilon_\infty\sum_j(\omega_{{\rm L}j}^2-\omega_{{\rm T}j}^2)$.

Rough typical frequencies are 88, 180 and 550 cm⁻¹ (transverse) and 170, 480 and 800 cm⁻¹ (longitudinal). They give $S_{\rm ion}=0.0445\ \mathrm{eV}^2$. Compared with the valence electrons:

- the strength is smaller by the factor $0.0445/555.7=8.0\times10^{-5}$;
- the weight at the soft mode, 10.91 meV, is larger than at the gap by $(3.2/0.01091)^2=8.6\times10^4$.

The product is 6.9. Lattice strength placed entirely at the soft mode would therefore contribute about seven times the electronic maximum of 54.3, or 374. Ceiling (6) becomes $55.3+374\approx429$.

**Q.** That is again a ceiling. What does the value itself come to?

**A.** Set $\omega=0$ in (7):

$$\varepsilon(0)=5.2\left(\frac{170\times480\times800}{88\times180\times550}\right)^2=5.2\times(7.493)^2=292 .$$

The separate strengths follow by multiplying (7) by $\omega_{{\rm T}j}^2-\omega^2$ and letting $\omega\to\omega_{{\rm T}j}$:

$$S_j=\varepsilon_\infty\frac{\prod_k(\omega_{{\rm L}k}^2-\omega_{{\rm T}j}^2)}{\prod_{k\ne j}(\omega_{{\rm T}k}^2-\omega_{{\rm T}j}^2)} .$$

The contributions $S_j/\omega_{{\rm T}j}^2$ are 275, 10 and 1.4. The soft mode thus supplies nearly all of the 292. Damping does not alter this: it adds $-i\gamma\omega$ to each denominator in (4), which vanishes at $\omega=0$. Integrating the absorption with $\gamma=20$ cm⁻¹ returns the same lattice part, 286.8.

The frequencies were chosen as rough values, so agreement with your 300 is no precision result. A separate check uses rough Born charges: 2.5 for Sr, 7.2 for Ti, −5.7 for the O displaced along its Ti–O bond and −2.0 for each of the other two. With masses 87.6, 47.9 and 16.0 u,

$$\sum_\kappa\frac{Z_\kappa^{*2}}{M_\kappa}=0.07+1.08+2.03+0.25+0.25=3.68\ \mathrm{u}^{-1}.$$

Equation (5) then gives $0.0468\ \mathrm{eV}^2$, 5% above the value from the frequencies.

**Q.** Would lighter ions give a larger permittivity, since they carry more strength?

**A.** Not in the harmonic lattice. For one mode with charge $Z^*$, mass $M$ and force constant $K$, $S=4\pi Z^{*2}/(VM)$ and $\omega^2=K/M$, so

$$\frac{S}{\omega^2}=\frac{4\pi Z^{*2}}{VK}. \tag{8}$$

The mass cancels, as it must: a static displacement is a balance of forces. What matters is a small $K$. If the soft-mode frequency were doubled at fixed strength, its 275 would fall to 69 and $\varepsilon(0)$ to about 86.

**Q.** Why can $K$ be so small, and does the gap not limit it?

**A.** A small $K$ can arise as the difference of two larger quantities. Consider rigid ions of charge $\pm Z$ on sites of cubic symmetry. Relative displacement $u$ gives $P=Zu/V$, and the neighbouring dipoles add a local field $4\pi P/3$. This pulls the ions further apart with force $4\pi Z^2u/(3V)$. If short-range forces have stiffness $K_{\rm sr}$, then

$$K=K_{\rm sr}-\frac{4\pi Z^2}{3V}.$$

In strontium titanate the local fields are less simple, but the competition is the same. The gap and both terms all depend on the bonding, but (1) and (2) set no positive lower limit on their difference. As $K\to0^+$, (8) diverges while the strength (5) stays finite. For $K<0$ the harmonic lattice is unstable and the formula no longer applies, although zero-point and thermal motion can keep the ions centred on average when the off-centre wells are shallow. In strontium titanate the soft-mode frequency depends strongly on temperature, so the $K$ behind 88 cm⁻¹ is an effective force constant at 300 K that includes such anharmonic effects. It is not the bare harmonic one.

**Q.** Can I see the ceiling broken in a fully quantum system, without assuming that ions and electrons separate?

**A.** Take one electron at $x$ and one ion of charge 2 at $X$, tied to a fixed frame:

$$H=\frac{p^2}{2}+\frac{P_X^2}{2M}+\frac{ax^2}{2}+\frac{b(x-X)^2}{2}+c(x-X)^4+\frac{kX^2}{2},\qquad D=2X-x,$$

with $a=b=0.2$ and $c=0.02$. The potential commutes with $D$, so $[H,D]=-i(2P_X/M-p)$ and $[D,[H,D]]=1+4/M$. Expanding the double commutator as $2DHD-D^2H-HD^2$ and taking its ground-state average gives

$$\sum_n2\omega_n|D_{n0}|^2=1+\frac4M,\qquad \alpha=\sum_n\frac{2|D_{n0}|^2}{\omega_n},$$

where $\omega_n$ are excitation energies and $\alpha$ is the static polarizability from second-order perturbation theory.

With the ion clamped, the gap is 0.7433, the ceiling $1/0.7433^2=1.810$, and the polarizability 1.807, just below it. The electron gives the ion a restoring force constant of 0.1277. I chose $k=-0.117706$, leaving $K=0.0100$; the extra digits matter because $K$ is a small difference. Releasing an ion of mass 2000 raises the polarizability to 180.9, a hundred times the clamped ceiling. A direct calculation in a weak field agrees. Yet the total strength is 1.002000, as the sum rule demands.

Making the ion four times heavier cuts the lattice strength from $9.24\times10^{-4}$ to $2.31\times10^{-4}$, while the polarizability changes by 1.7%, to 184.0. The estimate that leaves out the ion's zero-point motion, $1.807+Z^{*2}/K$ with $Z^*=1.3615$, is 187.2. The shortfall roughly halves, from just over 6 to just over 3. That fits zero-point motion stiffening an anharmonic well, since the mean square displacement scales as $M^{-1/2}$.

**Q.** Is there a material whose static permittivity does obey the gap ceiling?

**A.** Silicon. Its two atoms per cell are equivalent, so their Born charges are equal; they must also sum to zero, so both vanish. Then $S_{\rm ion}=0$ in this linear theory, and the static permittivity is the electronic one. In strontium titanate the value measured above the lattice vibrations and well below the gap, about 5.2, also lies under the ceiling, because the ions cannot follow such fast fields.

**Q.** May I put 292 into the design of a gate stack?

**A.** Only as a starting point for a bulk crystal in a weak field at 300 K. A 10 nm film would then be equivalent to $10\times3.9/292=0.134$ nm of SiO₂. A device film can fall well below the bulk permittivity, and several effects can be sized separately from rough inputs:

- **Field.** Put the film alone between metal electrodes. At 0.5 V, or 0.5 MV/cm, the restoring force is no longer linear. In SI units I take $E=P/[\varepsilon_0(\varepsilon-1)]+\beta P^3$ with $\beta=7\times10^9$ V m⁵/C³. The differential permittivity drops to about 180.
- **Temperature.** If the lattice part follows a Curie–Weiss law, $1/(T-40\ \mathrm K)$, the weak-field value at 358 K is about 240.
- **Interface.** Half a nanometre of SiO₂ in series reduces the stack's permittivity to $10.5/(10/292+0.5/3.9)\approx65$. This is the largest loss of the three. The oxide also takes about four fifths of the applied voltage, since $0.5/3.9$ is nearly four times $10/292$. With 0.5 V across both layers the film sees only about 0.1 MV/cm, so the field effect above is then small. Reaching 0.5 MV/cm in the film would require about 31 MV/cm in the oxide, far beyond its breakdown.
- **Leakage.** The conduction-band offset to silicon is small. For 0.1 eV, the thermal factor at 300 K is 0.02, so the barrier is weak even at low field. For electrons at the foot of the barrier, the tunnelling factor at 0.5 MV/cm is 0.01 with the free-electron mass. It depends exponentially on the square root of the band mass, which in strontium titanate varies strongly with direction; a mass of $0.4\,m_e$ gives about 0.07. These figures describe the film directly on silicon and do not carry over to the stack above. There, with the gate positive and 0.5 V across both layers, about 0.4 V drops across the oxide (about 8 MV/cm). This puts the film's conduction-band edge about 0.3 eV below silicon's, so the film offers no barrier and only the half nanometre of oxide limits the leakage.

The electronic structure therefore still matters to the device, through the band offsets that control leakage. The numerical output lists the inputs and results behind these estimates.

## Computed values

```
MODEL, electron plus ion (atomic units)
a, b, c, ion charge, K: 0.2, 0.2, 0.02, 2.0, 0.01
force constant from electron, from k: 0.1277, -0.1177
clamped-ion gap: 0.7433   Born charge: 1.3615
electronic ceiling 1/gap^2: 1.8099
clamped-ion polarizability: 1.8074
clamped value + Z*^2/K: 187.16
M=2000: total strength 1.002000, expected 1.002000
  lattice strength 9.2438e-04, Z*^2/M 9.2678e-04
  polarizability: absorption 180.93, finite field 180.92
M=8000: total strength 1.000500, expected 1.000500
  lattice strength 2.3141e-04, Z*^2/M 2.3170e-04
  polarizability: absorption 183.97, finite field 183.97
SrTiO3, rough typical inputs
lattice constant 0.3905 nm, gap 3.2 eV, eps_inf 5.2
TO frequencies (cm^-1): 88 180 550
LO frequencies (cm^-1): 170 480 800
Born charges Sr, Ti, O, O, O (e): 2.5 7.2 -5.7 -2.0 -2.0
masses Sr, Ti, O, O, O (u): 87.6 47.9 16.0 16.0 16.0
plasma energy, 24 electrons: 23.57 eV
electronic ceiling, 24 electrons: 55.3
electronic ceiling, all 84 electrons: 190.9
mean electronic energy: 11.5 eV
threshold electrons would need: 1.38 eV
soft-mode energy: 10.91 meV
electronic strength (24 electrons): 555.7 eV^2
lattice strength from LO, TO: 0.0445 eV^2
lattice strength from Born charges: 0.0468 eV^2
strength ratio lattice/electrons: 8.01e-05
weight ratio (gap/soft mode)^2: 8.60e+04
mode contributions to eps(0): 275.18 10.15 1.44
static permittivity: 292.0
lattice part from damped spectrum: 286.8
damping used: 20 cm^-1
corrected ceiling, electrons + lattice: 429
eps(0) if soft frequency doubled, same strength: 85.6
FILM, sizes of neglected effects (rough inputs)
film 10.0 nm, 0.5 V, field 0.50 MV/cm
cubic coefficient 7e+09 V m^5/C^3
polarization at this field: 10.7 uC/cm2
differential permittivity at this field: 181
permittivity at 358 K (Curie-Weiss, 40 K): 240
stack permittivity with 0.5 nm SiO2 (3.9): 64.6
SiO2-equivalent thickness of film alone: 0.134 nm
field / rough breakdown field 2.0 MV/cm: 0.25
offset 0.1 eV: thermal factor at 300 K 0.021
tunnelling factor, free-electron mass: 0.013
```
